# Charge Pumping with Triangular Pulses: State Density and Mean Capture Cross Section

## What a single charge reading cannot tell

A transistor gate is pulsed between accumulation and inversion. In each cycle, interface states take electrons from the channel and then holes from the substrate, so a charge \(Q\) recombines. Dividing \(Q\) by the gate area and the whole band gap does not give the density of states, because states near the band edges emit their carriers before they can recombine. In the fixed-window example below, the active range at 100 kHz is 0.416 eV. Using the full silicon gap of 1.12 eV instead would make the density too small by a factor 2.7.

The frequency dependence supplies the missing information. With triangular pulses the ramps shorten in proportion to the period. A higher frequency then leaves less time for emission, so the recombined charge per cycle **rises** linearly with the logarithm of frequency. It falls with the logarithm of the period. With trapezoidal pulses of fixed rise and fall times the emission times do not change, and in this model the charge per cycle does not depend on frequency. If emission acts over a fixed range of gate voltage, the slope gives the density of states, and the extrapolated zero gives the geometric mean of the two capture cross sections. In practice this range shifts with frequency, which affects the cross section far more than the density.

## Model and conventions

The algebra uses atomic units, so the elementary charge is 1 and \(Q\) is a number of carriers. Temperature enters as the energy \(kT\). Level energies \(E\) are measured upward from the intrinsic level.

The device has an n-type channel on a p-type substrate. The gate voltage \(V\), measured from flat band, follows a triangular wave of height \(\Delta V\) and frequency \(f\). It rises during a fraction \(\alpha\) of the period. The assumptions are:

- The density of states \(D\), per area and energy, is uniform, and the cross sections \(\sigma_n,\sigma_p\) do not depend on energy.
- Above threshold every state fills with an electron. Below flat band every state fills with a hole.
- Between these voltages, a window of width \(W\), capture is absent and only emission acts.
- Channel electrons return to source and drain before holes arrive.

The sweep crosses the window in the times
\[
t_e=\frac{W}{\Delta V}\frac{1-\alpha}{f},\qquad t_h=\frac{W}{\Delta V}\frac{\alpha}{f},
\]
on the fall and on the rise respectively.

## Emission rates

Let \(F\) be the electron occupancy of a level, \(n,p\) the surface carrier densities and \(v\) a common thermal speed. With \(c_n=\sigma_n v\) and \(c_p=\sigma_p v\),
\[
\dot F=c_n n(1-F)-e_nF-c_p pF+e_p(1-F).
\]
In equilibrium the exchange with each band balances separately. For Fermi level \(E_F\), \(n=n_i e^{E_F/kT}\) and \((1-F)/F=e^{(E-E_F)/kT}\), with any level degeneracy absorbed into \(E\). Therefore
\[
e_n=c_n n\frac{1-F}{F}=\nu_n e^{E/kT},\qquad \nu_n=\sigma_n v n_i .
\]
The same argument with \(p=n_i e^{-E_F/kT}\) gives \(e_p=\nu_p e^{-E/kT}\), \(\nu_p=\sigma_p v n_i\). The product \(e_ne_p=\nu_n\nu_p\) is independent of energy.

## Counting recombined carriers

Let \(F_f\) be the occupancy during the fall, starting from 1, and \(F_r\) that during the rise, starting from 0. After the rise a level captures \(1-F_r(t_h)\) electrons from the channel. Electrons emitted back to the conduction band must be subtracted:
\[
N(E)=1-F_r(t_h)-e_n\int_0^{t_e}F_f\,dt-e_n\int_0^{t_h}F_r\,dt .
\]
Integrating \(\dot F_r=e_p(1-F_r)-e_nF_r\) over the rise gives
\[
F_r(t_h)+e_n\int_0^{t_h}F_r\,dt=e_p\int_0^{t_h}(1-F_r)\,dt,
\]
and so
\[
N=1-e_n\int_0^{t_e}F_f\,dt-e_p\int_0^{t_h}(1-F_r)\,dt .
\]
The losses are electrons emitted on the fall and holes emitted on the rise.

If hole emission is ignored during the fall, \(F_f=e^{-e_nt}\). The excess \(g=F_f-e^{-e_nt}\) obeys \(\dot g=-e_ng+e_p(1-F_f)\), with \(g(0)=0\). Hence \(0\le g\le e_pt\), and the error in the electron loss is at most \(e_ne_pt_e^2/2\). The rise is treated in the same way with electrons and holes exchanged. Thus
\[
N=e^{-e_nt_e}+e^{-e_pt_h}-1-\delta,\qquad
0\le\delta\le\tfrac12\nu_n\nu_p(t_e^2+t_h^2).
\]
This bound holds at every energy. It is small when both emissions are slow at midgap.

## Integrating over energy

Let the band edges lie at \(-E_v\) and \(E_c\), and write \(a_n=\nu_nt_e\), \(a_p=\nu_pt_h\). In the electron term, put \(s=a_ne^{E/kT}\), so \(dE=kT\,ds/s\):
\[
\int_{-E_v}^{E_c}e^{-a_ne^{E/kT}}dE
=kT\int_{a_ne^{-E_v/kT}}^{a_ne^{E_c/kT}}\frac{e^{-s}}{s}\,ds .
\]
The emission edges lie well inside the gap, so the upper limit may be replaced by infinity. The lower limit, called \(b\), is very small. Integration by parts gives
\[
\int_b^\infty\frac{e^{-s}}s ds=-e^{-b}\ln b+\int_b^\infty e^{-s}\ln s\,ds
\simeq-\ln b-\gamma,
\]
because \(\int_0^\infty e^{-s}\ln s\,ds=-\gamma\), where \(\gamma=0.577\) is Euler's constant. With \(\ln b=\ln a_n-E_v/kT\), the electron term is
\[
E_v-kT(\ln a_n+\gamma).
\]
The hole term is likewise \(E_c-kT(\ln a_p+\gamma)\). The term \(-1\) in \(N\) contributes \(-(E_v+E_c)\), which removes both band-edge energies. Neglecting \(\delta\), the active range is
\[
\Delta E=\int N\,dE=-kT\left[\ln(a_na_p)+2\gamma\right].
\]
Its two ends lie at
\[
E_e=-kT(\ln a_n+\gamma),\qquad E_h=-kT(\ln a_p+\gamma),
\]
above and below midgap respectively.

Now insert
\[
a_na_p=(v n_i)^2\sigma_n\sigma_p\left(\frac{W}{\Delta V}\right)^2\frac{\alpha(1-\alpha)}{f^2}.
\]
Taking the square root inside the logarithm gives
\[
\boxed{Q=AD\,\Delta E=2ADkT\ln\frac f{f_0}},
\]
\[
f_0=e^\gamma v n_i\sqrt{\sigma_n\sigma_p}\,\frac W{\Delta V}\sqrt{\alpha(1-\alpha)},
\]
where \(A\) is the gate area. The result holds for \(f\gg f_0\), within the assumptions above. There is also an upper limit: both edges must stay well inside the gap, and each pulse must last long enough to fill the states with electrons and then with holes.

## Reading the straight line

Write the measured line as \(Q=s\ln f+b_0\). Then
\[
D=\frac{s}{2AkT},\qquad f_0=e^{-b_0/s},
\]
\[
\sqrt{\sigma_n\sigma_p}=
\frac{f_0\Delta V}{e^\gamma v n_iW\sqrt{\alpha(1-\alpha)}} .
\]
Each edge moves by \(kT\) per unit of \(\ln f\), which explains the factor 2 in the slope. Multiplying one cross section by a constant and dividing the other by it moves both edges the same way and leaves their separation unchanged. This line therefore cannot separate \(\sigma_n\) from \(\sigma_p\).

The factor \(e^\gamma=1.78\) comes from the gradual emission edge. Placing a sharp edge at \(e_nt_e=1\), and likewise for holes, would omit it and make the inferred cross section 1.78 times too large.

With a fixed window, ramp asymmetry changes the intercept but not the slope. At fixed \(f\), going from \(\alpha=0.5\) to 0.2 changes \(\sqrt{\alpha(1-\alpha)}\) from 0.5 to 0.4. At 300 K the range grows by \(2(0.02585)\ln(0.5/0.4)=0.0115\) eV.

## Worked example

Take a Si/SiO₂ transistor at 300 K, with gate width 10 µm and length 1 µm. The other parameters are \(D=3\times10^{10}\) cm⁻² eV⁻¹, \(n_i=10^{10}\) cm⁻³, \(v=10^7\) cm/s, \(\sigma_n=4\times10^{-15}\) cm² and \(\sigma_p=2.5\times10^{-16}\) cm². The symmetric pulse has \(\Delta V=3\) V, with its top 2 V above flat band.

The window follows from the oxide thickness, 5 nm, and the acceptor density, \(N_A=10^{17}\) cm⁻³. Let \(\psi\) be the band bending, \(u=\psi/kT\), and \(\varepsilon\) the silicon permittivity. Poisson's equation with Boltzmann carriers is
\[
\psi''=-\frac1\varepsilon\left[N_A(e^{-u}-1)-\frac{n_i^2}{N_A}(e^u-1)\right].
\]
Multiplying by \(\psi'\) and integrating from the neutral bulk gives the surface field. Multiplication by \(\varepsilon\) gives the charge per area that the gate must balance:
\[
q(\psi)=\sqrt{2\varepsilon kTN_A\left[e^{-u}+u-1+\frac{n_i^2}{N_A^2}(e^u-u-1)\right]} .
\]
For oxide capacitance per area \(C\), \(V(\psi)=\psi+\operatorname{sgn}(\psi)\,q(\psi)/C\). Threshold is taken at \(\psi=2\psi_F\), where \(\psi_F=kT\ln(N_A/n_i)\). Relative permittivities of 11.7 for silicon and 3.9 for oxide give \(W=1.074\) V.

The mean cross section is \(10^{-15}\) cm², so \(v n_i\sqrt{\sigma_n\sigma_p}=100\) s⁻¹ and
\[
f_0=1.781(100)\frac{1.074}{3}(0.5)=31.9\ \text{Hz}.
\]
At 100 kHz, \(t_e=t_h=1.79\) µs. With \(\nu_n=400\) s⁻¹ and \(\nu_p=25\) s⁻¹, the edges are 0.172 eV above and 0.244 eV below midgap. Their sum is 0.416 eV. The gate area is \(10^{-7}\) cm², so about 1250 carriers recombine per cycle. That is 0.200 fC, or a current of 20.0 pA.

To read the line backwards, use the ranges 0.2972 eV at 10 kHz and 0.5353 eV at 1 MHz. The slope is \((0.5353-0.2972)/\ln100=0.0517\) eV, which equals \(2kT\). The zero lies at
\[
10^4\exp(-0.2972/0.0517)\simeq32\ \text{Hz},
\]
which returns \(10^{-15}\) cm², or 10 Å².

The neglected \(\delta\) is harmless here. At 10 kHz its bound is \(3.2\times10^{-6}\) per state. Over the whole gap this amounts to less than \(4\times10^{-6}\) eV.

## When the window moves

Surface carriers do not vanish abruptly at threshold. Near the end of electron capture their density falls as \(e^{-t/\tau}\), with
\[
\tau=\frac{kT}{|dV/dt|}\frac{dV}{d\psi}.
\]
An electron emitted at time \(s\) is lost if the level is not refilled afterwards. The probability of no refilling is \(\exp[-\int_s^\infty c_nn\,dt]=\exp[-\tau c_nn(s)]\). Set \(s=0\) where \(\tau c_nn=1\). For emission slow on the scale \(\tau\), the effective emission time up to a later time \(T\) is
\[
\int_{-\infty}^{T}\exp(-e^{-s/\tau})ds
=\tau\int_{e^{-T/\tau}}^\infty\frac{e^{-y}}y dy
\simeq T-\gamma\tau .
\]
The emission clock therefore starts at \(s=\gamma\tau\), where \(\tau c_nn=e^{-\gamma}\). Time reversal of this argument places the start of hole capture where \(\tau c_pp=e^{-\gamma}\).

For symmetric ramps both emissions use the same voltage span \(w(f)\) between these points. Replacing \(W\) by \(w\) gives
\[
\Delta E=2kT\left[\ln\frac f{f_0}-\ln\frac{w(f)}W\right].
\]
At low frequency \(\tau\) is long, capture persists to smaller carrier densities, and \(w\) shrinks.

A numerical solution of the full occupancy equation shows the size of this effect. Each ramp was divided into 3000 steps, with \(n,p\) taken from \(V(\psi)\) and held constant within a step. Levels were spaced by 2 meV. Within a step \(F\) relaxes exponentially to a steady value \(F_*\). Since \(np=n_i^2\), no steady current flows through the level, and the electron capture rate is \(-(c_nn+e_n)(F-F_*)\). The conduction band thus supplies the fraction \((c_nn+e_n)/(c_nn+e_n+c_pp+e_p)\) of each change in \(F\). Summing these contributions over a cycle and over energy gives the full range.

| \(f\) (kHz) | fixed \(W\) (eV) | full (eV) | \(w\) (V) |
|---:|---:|---:|---:|
| 10 | 0.297 | 0.328 | 0.590 |
| 100 | 0.416 | 0.435 | 0.742 |
| 1000 | 0.535 | 0.544 | 0.901 |

The moving-window formula reproduces the full ranges to within 0.0003 eV at these frequencies. It also explains the smaller slope. Between the end frequencies, \(\ln(0.901/0.590)/\ln100=0.092\), so the slope should be about 9% below \(2kT\).

Straight-line fits to the full ranges at 10, 30, 100, 300 and 1000 kHz give 0.91 of the true \(D\), but 0.29 of the true mean cross section. Two effects lower the cross section. The window is narrower than assumed, with \(w/W=0.69\) at 100 kHz. In addition, the small slope error is magnified in the intercept because the zero lies far below the fitted frequencies. Fitting against \(\ln(fW/w)\) instead recovers 0.998 of \(D\) and 0.99 of the cross section. Here \(w\) was computed from the known \(\sigma_n,\sigma_p\). With measured data they would have to be estimated first.

The charge does not vanish at \(f_0\). The full solution there still has a range of 0.084 eV. The zero belongs to the extrapolated line, outside its region of validity.

## Comparison with real devices

The chosen \(D\) is a rough typical value for a well-annealed thermal oxide. Real interfaces often have more states toward the band edges, which breaks the assumption of uniform density. For a density varying slowly over \(kT\), the motion of the edges gives
\[
\frac{dQ}{d\ln f}=AkT\,[D(E_e)+D(-E_h)].
\]
The slope samples the edges, while \(Q\) contains the whole interior. As a rough model take \(D(E)=D_0[1+(E/0.4\,\text{eV})^2]\), keep the fixed window, and fit the same five frequencies. The fitted density is \(1.29D_0\), and the cross section is 3.0 times too large. This error is opposite in direction to that of the moving window, but the two need not cancel. Energy-dependent cross sections, traps inside the oxide and quantum confinement of the surface carriers are also left out.

The intercept determines \(\sigma\) only in combination with \(v n_i\). Silicon's electron masses, 0.92 along one axis and 0.19 along two, give an rms speed \([kT(1/0.92+2/0.19)]^{1/2}=2.3\times10^7\) cm/s. Using it for electrons alone lowers the inferred geometric mean by \(\sqrt{2.3}\simeq1.5\). The mean speed, which is the average that enters capture at a constant cross section, is about \(2.1\times10^7\) cm/s and gives a factor 1.4. Temperature matters more: with \(n_i\propto T^{3/2}e^{-1.12\,\text{eV}/2kT}\), a device 10 K warmer has 2.1 times the intrinsic density (about 2.2 times once the shrinking of the gap with temperature is included). Reading its intercept with the 300 K value makes \(\sigma\) too large by that factor, with \(v\) and \(W\) held fixed.

The following effects are small for these dimensions:

- The oxide field at the pulse top is 2.0 MV/cm, below a rough breakdown field of 10 MV/cm.
- The charge that recombines at 1 MHz corresponds to a gate-voltage shift of \(D\Delta E/C=3.7\) mV. States nearer the band edges also change their charge during a cycle. Counting the whole gap of 1.12 eV gives 7.8 mV, still small beside \(W\).
- Electron capture ends at a density of \(2.8\times10^{15}\) cm⁻³ at 1 MHz, far below the rough conduction-band value of \(3\times10^{19}\) cm⁻³ at which degeneracy matters. The carriers do become degenerate at the ends of the pulse, electrons at the top and holes at the bottom. By then the states are already filled with that carrier, so the active range hardly changes.
- For a rough mobility of 300 cm²/Vs, the time scale for diffusion over half the channel is \((L/2)^2/(\mu kT)=0.32\) ns, and the slowest diffusion mode decays in \(L^2/(\pi^2\mu kT)=0.13\) ns. The fall from pulse top to threshold takes 154 ns at 1 MHz.

The last comparison depends strongly on channel length \(L\). At 100 µm the diffusion time is \(10^4\) times longer, about 3.2 µs. Mutual repulsion speeds up the early outflow, but it weakens as the channel empties. At 1 MHz, where the whole fall lasts only 0.5 µs, channel electrons would therefore remain when holes arrive. Their recombination in the substrate would add charge unrelated to interface states.
